# Emission rates between the Gamma and L valleys of GaAs: test program

```python
# Result under test: for phonon emission between the Gamma and L valleys,
#   W(Gamma->L) / W(L->Gamma) = Z_L * (m_L / m_G)**1.5   (about 24)
# at equal kinetic energy E_f in the destination valley.
# W = pi D^2 (N+1) Z g(E_f) / (rho w), g = (2m)^1.5 sqrt(E) / (4 pi^2 hbar^3)
# D: deformation field, N: phonon occupation, w: phonon angular frequency,
# rho: mass density, Z: number of destination valleys, g: states per spin,
# m_G, m_L: density-of-states masses of ONE valley, in free-electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

hbar, q_e, m_0 = const.hbar, const.e, const.m_e
k_B_eV = const.k / q_e
m_G, m_L, Z_L = 0.067, 0.22, 4
m_long = 1.9                               # rough L longitudinal mass
m_trans = np.sqrt(m_L**3 / m_long)         # keeps the chosen m_L
delta_L, delta_X = 0.29, 0.48              # valley heights above Gamma, eV
m_X, Z_X = 0.58, 3                         # rough X valley parameters
phonon, temperature, E_f = 0.028, 300.0, 0.30
D_eV_cm, density_g_cm3 = 1.0e9, 5.32
lattice_nm = 0.565
D = D_eV_cm * 100 * q_e                    # J/m
rho = density_g_cm3 * 1000                 # kg/m^3
omega = phonon * q_e / hbar
N_ph = 1 / np.expm1(phonon / (k_B_eV * temperature))


def state_density(mass, energy):
    """States per spin, per J and m^3, in one parabolic valley."""
    return ((2 * mass * m_0)**1.5 * np.sqrt(energy * q_e)
            / (4 * np.pi**2 * hbar**3))


def emission_rate(mass, valleys, energy):
    return (np.pi * D**2 * (N_ph + 1) * valleys
            * state_density(mass, energy) / (rho * omega))


# Thermal emission amplitude from a diagonalized oscillator (hbar=M=w=1).
x, dx = np.linspace(-10, 10, 1001, retstep=True)
levels, states = eigh_tridiagonal(
    1 / dx**2 + x**2 / 2, np.full(x.size - 1, -0.5 / dx**2),
    select='i', select_range=(0, 24))
weights = np.exp(-(levels[:-1] - levels[0]) * phonon
                 / (k_B_eV * temperature))
weights /= weights.sum()
steps_up = np.array([(states[:, n + 1] @ (x * states[:, n]))**2
                     for n in range(24)])
amplitude_sq = weights @ steps_up
assert abs(amplitude_sq / ((N_ph + 1) / 2) - 1) < 2e-3

# Golden rule as an explicit sum over final k states (k in 1/nm).
# The delta function is a Gaussian of 0.02 eV; its curvature error and
# the grid error are both of order 0.1 percent.
kinetic = hbar**2 / (2 * m_0 * q_e) * 1e18  # eV nm^2
dk, half_count, sigma = 0.035, 88, 0.02
axis = (np.arange(-half_count, half_count) + 0.5) * dk
kx, ky, kz = axis[:, None, None], axis[None, :, None], axis[None, None, :]
k_squared = kx**2 + ky**2 + kz**2
test_energies = (0.30, 0.40)


def summed_rates(energy_grid):
    rates = []
    for target in test_energies:
        close = energy_grid[np.abs(energy_grid - target) < 6 * sigma]
        delta_sum = np.exp(-0.5 * ((close - target) / sigma)**2).sum()
        delta_sum /= sigma * np.sqrt(2 * np.pi)            # 1/eV
        per_volume = delta_sum * (dk * 1e9 / (2 * np.pi))**3 / q_e
        matrix_sq_volume = D**2 * hbar * amplitude_sq / (rho * omega)
        rates.append(2 * np.pi / hbar * matrix_sq_volume * per_volume)
    return np.array(rates)


sum_to_G = summed_rates(kinetic * k_squared / m_G)
sum_to_L = np.zeros(2)
for sx, sy, sz in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
    along_sq = (sx * kx + sy * ky + sz * kz)**2 / 3
    sum_to_L += summed_rates(kinetic * (
        along_sq / m_long + (k_squared - along_sq) / m_trans))
formula_G = np.array([emission_rate(m_G, 1, e) for e in test_energies])
formula_L = np.array([emission_rate(m_L, Z_L, e) for e in test_energies])
mass_factor = (m_L / m_G)**1.5
ratio = Z_L * mass_factor
assert np.all(np.abs(sum_to_G / formula_G - 1) < 5e-3)
assert np.all(np.abs(sum_to_L / formula_L - 1) < 5e-3)
assert np.all(np.abs(sum_to_L / sum_to_G / ratio - 1) < 5e-3)
assert 23.5 < ratio < 24.5

# Initial energies, and comparison at equal total energy.
initial_G = E_f + delta_L + phonon
initial_L = E_f + phonon - delta_L
assert initial_L >= 0
W_GL = emission_rate(m_L, Z_L, E_f)
W_LG = emission_rate(m_G, 1, E_f)
W_LG_same_total = emission_rate(m_G, 1, initial_G - phonon)
ratio_same_total = W_GL / W_LG_same_total
expected = ratio * np.sqrt((initial_G - delta_L - phonon)
                           / (initial_G - phonon))
assert abs(ratio_same_total / expected - 1) < 1e-10

# Nonparabolic bands: E(1 + alpha E) = hbar^2 k^2 / 2m.
alpha_G, alpha_L = 0.6, 0.5                # rough, 1/eV


def nonparabolic_factor(alpha, energy):
    return (1 + 2 * alpha * energy) * np.sqrt(1 + alpha * energy)


for alpha in (alpha_G, alpha_L):
    h = 1e-4
    volume = [(e * (1 + alpha * e))**1.5 for e in (E_f - h, E_f + h)]
    numeric = (volume[1] - volume[0]) / (2 * h) / (1.5 * np.sqrt(E_f))
    assert abs(numeric / nonparabolic_factor(alpha, E_f) - 1) < 1e-5
factor_G = nonparabolic_factor(alpha_G, E_f)
factor_L = nonparabolic_factor(alpha_L, E_f)

# Competing emission channels, with the same D and phonon energy.
final_X = initial_G - delta_X - phonon
W_GX = emission_rate(m_X, Z_X, final_X)
final_LL = initial_L - phonon
W_LL = emission_rate(m_L, Z_L - 1, final_LL)

# Lifetime broadening: Lorentzian average of sqrt(E).
# The width counts only phonon emission from Gamma to L and X; phonon
# absorption and decay of the final state would add to it.
width = hbar * (W_GL + W_GX) / q_e
half = width / 2


def lorentz_integrand(t):                 # energy = t^2
    return 2 * t**2 * half / np.pi / ((t**2 - E_f)**2 + half**2)


broadened = (quad(lorentz_integrand, 0, 2, points=[np.sqrt(E_f)],
                  limit=200)[0]
             + quad(lorentz_integrand, 2, np.inf, limit=200)[0])
closed = np.sqrt(E_f + 1j * half).real
assert abs(broadened / closed - 1) < 1e-6
broadening_change = broadened / np.sqrt(E_f) - 1

# Occupation of the Gamma final state, nondegenerate estimate.
carriers_cm3, hot_temperature = 1e17, 3000.0


def occupation(temp):
    kT = k_B_eV * temp
    capacity = quad(lambda e: 2 * state_density(m_G, e) * q_e
                    * np.exp(-e / kT), 0, 40 * kT)[0]
    return carriers_cm3 * 1e6 / capacity * np.exp(-E_f / kT)


k_long = np.sqrt(m_long * E_f / kinetic)
k_GL = np.sqrt(3) * np.pi / lattice_nm

print(f"Gamma mass {m_G:.3f} m0; one-L-valley mass {m_L:.3f} m0")
print(f"L longitudinal, transverse mass: {m_long:.2f}, {m_trans:.4f} m0")
print(f"Number of L valleys: {Z_L}")
print(f"L height above Gamma: {delta_L:.3f} eV")
print(f"Phonon energy: {phonon:.3f} eV; temperature: {temperature:.0f} K")
print(f"D: {D_eV_cm:.1e} eV/cm; density: {density_g_cm3:.2f} g/cm3")
print(f"Phonon angular frequency: {omega:.3e} rad/s")
print(f"Phonon occupation N: {N_ph:.4f}; N+1: {N_ph + 1:.4f}")
print(f"Oscillator result for N+1: {2 * amplitude_sq:.4f}")
print(f"Common final kinetic energy: {E_f:.3f} eV")
print(f"Lowest final energy, L->Gamma: {delta_L - phonon:.3f} eV")
print(f"Initial kinetic energy in Gamma: {initial_G:.3f} eV")
print(f"Initial kinetic energy in L: {initial_L:.3f} eV")
to_eV_cm3 = q_e * 1e-6
print(f"g Gamma, per spin: {state_density(m_G, E_f)*to_eV_cm3:.3e}"
      " /(eV cm3)")
print(f"g one L, per spin: {state_density(m_L, E_f)*to_eV_cm3:.3e}"
      " /(eV cm3)")
print(f"Mass ratio: {m_L / m_G:.4f}; power 3/2: {mass_factor:.3f}")
print(f"Rate ratio from formula: {ratio:.2f}")
print(f"Gamma->L rate: {W_GL:.3e} 1/s; time: {1e15 / W_GL:.1f} fs")
print(f"L->Gamma rate: {W_LG:.3e} 1/s; time: {1e15 / W_LG:.1f} fs")
for i, energy in enumerate(test_energies):
    print(f"k-sum at {energy:.2f} eV: Gamma->L {sum_to_L[i]:.3e} 1/s")
    print(f"  L->Gamma {sum_to_G[i]:.3e} 1/s;"
          f" ratio {sum_to_L[i] / sum_to_G[i]:.2f}")
print(f"Ratio at equal total energy {initial_G:.3f} eV:"
      f" {ratio_same_total:.2f}")
print(f"  L->Gamma final energy there: {initial_G - phonon:.3f} eV")
print(f"Ratio if 0.22 held all four valleys: {mass_factor:.2f}")
print(f"Combined mass of four L valleys: {Z_L**(2/3) * m_L:.3f} m0")
print(f"Nonparabolicity Gamma, L: {alpha_G:.2f}, {alpha_L:.2f} 1/eV")
print(f"State-density factors Gamma, L: {factor_G:.3f}, {factor_L:.3f}")
print(f"Ratio, both nonparabolic: {ratio * factor_L / factor_G:.2f}")
print(f"Ratio, only Gamma nonparabolic: {ratio / factor_G:.2f}")
print(f"X height: {delta_X:.2f} eV; mass: {m_X:.2f} m0; valleys: {Z_X}")
print(f"Gamma->X final energy: {final_X:.3f} eV; rate: {W_GX:.3e} 1/s")
print(f"Gamma->X over Gamma->L rate: {W_GX / W_GL:.2f}")
print(f"L->other L final energy: {final_LL:.3f} eV;"
      f" rate: {W_LL:.3e} 1/s")
print(f"L->other L over L->Gamma rate: {W_LL / W_LG:.2f}")
print(f"Gamma width, emission to L and X only: {1000 * width:.1f} meV")
print(f"Change of sqrt(E) from that width: {100 * broadening_change:.3f} %")
print(f"Electron density for blocking: {carriers_cm3:.1e} cm^-3")
print(f"Gamma occupation at 300 K: {occupation(300.0):.2e}")
print(f"Gamma occupation at {hot_temperature:.0f} K:"
      f" {occupation(hot_temperature):.2e}")
print(f"L long semi-axis: {k_long:.2f} 1/nm")
print(f"Gamma-L distance: {k_GL:.2f} 1/nm (a = {lattice_nm:.3f} nm)")
print(f"Semi-axis over Gamma-L distance: {k_long / k_GL:.2f}")
print("PASS")
```

It prints:

```
Gamma mass 0.067 m0; one-L-valley mass 0.220 m0
L longitudinal, transverse mass: 1.90, 0.0749 m0
Number of L valleys: 4
L height above Gamma: 0.290 eV
Phonon energy: 0.028 eV; temperature: 300 K
D: 1.0e+09 eV/cm; density: 5.32 g/cm3
Phonon angular frequency: 4.254e+13 rad/s
Phonon occupation N: 0.5118; N+1: 1.5118
Oscillator result for N+1: 1.5118
Common final kinetic energy: 0.300 eV
Lowest final energy, L->Gamma: 0.262 eV
Initial kinetic energy in Gamma: 0.618 eV
Initial kinetic energy in L: 0.038 eV
g Gamma, per spin: 3.235e+19 /(eV cm3)
g one L, per spin: 1.925e+20 /(eV cm3)
Mass ratio: 3.2836; power 3/2: 5.950
Rate ratio from formula: 23.80
Gamma->L rate: 2.589e+13 1/s; time: 38.6 fs
L->Gamma rate: 1.088e+12 1/s; time: 919.2 fs
k-sum at 0.30 eV: Gamma->L 2.588e+13 1/s
  L->Gamma 1.087e+12 1/s; ratio 23.80
k-sum at 0.40 eV: Gamma->L 2.989e+13 1/s
  L->Gamma 1.256e+12 1/s; ratio 23.80
Ratio at equal total energy 0.618 eV: 16.97
  L->Gamma final energy there: 0.590 eV
Ratio if 0.22 held all four valleys: 5.95
Combined mass of four L valleys: 0.554 m0
Nonparabolicity Gamma, L: 0.60, 0.50 1/eV
State-density factors Gamma, L: 1.477, 1.394
Ratio, both nonparabolic: 22.46
Ratio, only Gamma nonparabolic: 16.11
X height: 0.48 eV; mass: 0.58 m0; valleys: 3
Gamma->X final energy: 0.110 eV; rate: 5.034e+13 1/s
Gamma->X over Gamma->L rate: 1.94
L->other L final energy: 0.010 eV; rate: 3.545e+12 1/s
L->other L over L->Gamma rate: 3.26
Gamma width, emission to L and X only: 50.2 meV
Change of sqrt(E) from that width: 0.087 %
Electron density for blocking: 1.0e+17 cm^-3
Gamma occupation at 300 K: 2.10e-06
Gamma occupation at 3000 K: 2.28e-03
L long semi-axis: 3.87 1/nm
Gamma-L distance: 9.63 1/nm (a = 0.565 nm)
Semi-axis over Gamma-L distance: 0.40
PASS
```
